A Dirac electron in a one-dimensional Gaussian well of depth 0.2 mc² and width 8 ħ/mc can be brought to a form free of negative energies in two ways, by Eriksen's one-step transformation or by 82 successive Foldy-Wouthuysen (FW) steps. Both decoupled Hamiltonians reproduce the positive Dirac levels to rounding error. Yet the ground-state wave function gives ⟨x²⟩ = 9.85347 (ħ/mc)² in the first form and 9.84788 (ħ/mc)² in the second, while the Dirac density gives 10.09815. Decoupling evidently does not fix the transformation, and the freedom that remains is a unitary operator acting within the upper and within the lower components.

Let β = β† = β⁻¹ be +1 on upper and −1 on lower components. An operator is even if it commutes with β and odd if it anticommutes; any M splits into M_even = (M + βMβ)/2 and M_odd = (M − βMβ)/2. The Hamiltonian is Hermitian and time independent,

H = βm + E + O,

with E even and O odd. For the Dirac equation m stands for mc², E is the potential V(r) and O = cα·p; ħ = 1. Operators are finite matrices, as in a basis-set calculation, and expansions in 1/m are formal power series. If H has no zero eigenvalue, its sign λ = H(H²)^(−1/2) is +1 on positive and −1 on negative levels, so λ = λ†, λ² = 1 and [λ,H] = 0.

A unitary U that sends positive-energy states to upper and negative-energy states to lower components satisfies

UλU† = β.  (1)

Since H commutes with λ, UHU† commutes with β and is even, and βUHU† = UλHU† is positive. Conversely, if H′ = UHU† is even and βH′ > 0, its upper block is positive and its lower block negative, so sign H′ = β; as sign H′ = UλU†, (1) holds.

Condition (1) survives multiplication of U from the left by any even unitary. Eriksen's choice removes this freedom by asking that U = e^A with an odd generator, so that the generator mixes upper with lower components and nothing else. For odd anti-Hermitian A, βe^Aβ = e^(−A), that is

βU = U†β.  (2)

From (1), Uλ = βU, and by (2) this is U†β. Multiplying by U from the left gives U²λ = β, and by λ from the right

U² = βλ.

A square root is not unique: −U obeys (1) and (2) whenever U does. The branch connected to U = 1 at λ = β is selected by

U + U† > 0.  (3)

Define D = 2 + βλ + λβ = (β + λ)². Because (βλ)† = λβ = U†²,

D = 2 + U² + U†² = (U + U†)²,
1 + βλ = U†U + U² = (U + U†)U.

By (3), U + U† is the positive root D^(1/2) and is invertible, so the second line yields U = D^(−1/2)(1 + βλ). D commutes with β, since β(βλ + λβ) = λ + βλβ = (βλ + λβ)β, and with λ by the same computation with the letters exchanged. The order of the factors is therefore immaterial:

U = (1 + βλ)/√(2 + βλ + λβ).  (4)

So at most one operator obeys (1) to (3). That (4) obeys them whenever D is invertible follows from these products:

(1 + λβ)(1 + βλ) = 1 + βλ + λβ + λβ²λ = D,
(1 + βλ)λ = λ + β = β(1 + βλ),
β(1 + βλ) = β + λ = (1 + λβ)β.

The first gives U†U = D^(−1/2) D D^(−1/2) = 1, the second Uλ = βU, the third βU = U†β. Adding (4) to its adjoint gives U + U† = D D^(−1/2) = D^(1/2) > 0. Since (2) reads βUβ = U†, the even part is U_even = D^(1/2)/2. By (3) the eigenvalues of U have positive real part, the principal logarithm A exists, and βAβ = ln(βUβ) = ln U† = −A, so the generator is odd.

Both H and D are invertible if m + βE ≥ μ > 0, whatever the size of O. The operator βO is anti-Hermitian, (βO)† = Oβ = −βO, so in βH = m + βE + βO it has no real expectation value, and

μ‖ψ‖² ≤ Re⟨βψ|Hψ⟩ ≤ ‖ψ‖ ‖Hψ‖.

Every eigenvalue of H has modulus at least μ. For D, start from a real h ≠ 0: in 1/(h + it) = (h − it)/(h² + t²) the part odd in t drops out of a symmetric integral, and π⁻¹∫h dt/(h² + t²) = sign h. Hence λ = π⁻¹∫dt (H + it)⁻¹ = π⁻¹∫dt (H − it)⁻¹ over the real line. Use the first form in βλ and the second in λβ, and bring the sum to a common denominator:

β(H + it)⁻¹ + (H − it)⁻¹β = (H − it)⁻¹[(H − it)β + β(H + it)](H + it)⁻¹.

The terms in t cancel in the bracket, O drops out of Hβ + βH because it anticommutes with β, and the bracket is 2(m + βE). The integrand has the form G†KG with K > 0, so βλ + λβ > 0 and D > 2. For a random 8×8 case with m = 1, ‖E‖ = 0.7 and ‖O‖ = 3 the bounds are 0.3 and 2; the computed smallest values are 1.2837 and 2.5459.

The construction fails when D has a null vector. The null space of D is invariant under β, so it then contains an eigenvector ψ of β, and ‖(β + λ)ψ‖² = ⟨ψ|D|ψ⟩ = 0 gives λψ = −βψ: a positive-energy state with purely lower components, or a negative-energy state with purely upper ones. This is forced when the number of positive levels exceeds the number of upper components, because the positive subspace and the lower subspace then have dimensions adding to more than the total and must intersect. In that case Tr λ ≠ Tr β and no unitary satisfies (1). Pushing one lower level of a random matrix above zero gave a smallest eigenvalue of D of order 10⁻¹⁴.

When D is invertible no positive-energy state is purely lower, so these states have the form (φ, Xφ) for a fixed matrix X. With R = (1 + X†X)^(−1/2) and R′ = (1 + XX†)^(−1/2), consider the matrix with rows (R, RX†) and (−R′X, R′). Its product with its adjoint has diagonal blocks R(1 + X†X)R = 1 and R′(XX† + 1)R′ = 1 and off-diagonal block −RX†R′ + RX†R′ = 0. Acting on (φ, Xφ) it gives the lower part −R′Xφ + R′Xφ = 0, which with unitarity and equal dimensions is (1). The identity X†(1 + XX†) = (1 + X†X)X† carries over to the inverse roots, RX† = X†R′, which is (2), and the even part diag(R, R′) is positive. By uniqueness this matrix, the exact two-component (X2C) transformation in an orthonormal basis, is (4). For the free particle O² = p², H² = ε² = m² + p², λ = (βm + O)/ε, so 1 + βλ = (ε + m + βO)/ε, D = 2(ε + m)/ε and

U = (ε + m + βO)/√(2ε(ε + m)).

Now let Y be any unitary with YλY† = β, and set W = YU†. By (1), U†βU = λ, so

WβW† = Y(U†βU)Y† = YλY† = β.

W is unitary and even, and Y = WU. Since W commutes with β, Y_even = W U_even = W D^(1/2)/2, a unitary times a positive operator: W is the unitary polar factor of Y_even. In dimension N the Frobenius distance to the identity is ‖Y − 1‖_F² = 2N − 2 Re Tr Y. An odd operator has zero trace, so Tr Y = Tr(W U_even), and in the eigenbasis of U_even this is a sum of positive eigenvalues times diagonal elements of W of modulus at most 1. Thus Re Tr Y ≤ Tr U_even, with equality only for W = 1: among all decoupling transformations Eriksen's lies nearest to the identity in this norm.

The stepwise FW scheme takes the odd part O_(k−1) of the current Hamiltonian and sets

A_k = βO_(k−1)/2m,  H_k = e^(A_k) H_(k−1) e^(−A_k),  Y_k = e^(A_k)···e^(A_1),

with O₀ = O. The generator is chosen because [A₁, βm] = (βOβ − O)/2 = −O cancels the odd term at leading order. Each factor has an odd generator, but a product of such factors in general does not, and W measures the difference.

A₁ anticommutes with β and with O, so e^(A₁)(βm + O)e^(−A₁) = (βm + O)e^(−2A₁). With A₁² = βOβO/4m² = −O²/4m²,

e^(−2A₁) = 1 − βO/m − O²/2m² + βO³/6m³ + O⁴/24m⁴ − ….

Multiplying by βm gives βm − O − βO²/2m + O³/6m² + βO⁴/24m³. Multiplying by O, with Oβ = −βO, gives O + βO²/m − O³/2m² − βO⁴/6m³. The sum is βm + βO²/2m − O³/3m² − βO⁴/8m³. For E write C = [O,E], which is odd, and use the rule for odd P and Q

[βP, βQ] = βPβQ − βQβP = −[P,Q].  (5)

Then [A₁,E] = βC/2m and ½[A₁,[A₁,E]] = −[O,C]/8m²; the next term is odd and of order m⁻³. So

E₁ = E + βO²/2m − [O,C]/8m² − βO⁴/8m³ + O(m⁻⁴),
O₁ = βC/2m − O³/3m² + O(m⁻³).

The second step is the same map with O₁, E₁ in place of O, E. Its even gain is βO₁²/2m = β(βCβC)/8m³ = −βC²/8m³, and its odd remainder is O₂ = β[O₁,E]/2m = [C,E]/4m² at leading order. The third step changes the even part by βO₂²/2m, of order m⁻⁵. Therefore

H_FW = β(m + O²/2m − O⁴/8m³) + E − [O,C]/8m² − βC²/8m³ + O(m⁻⁴),
A₁ = βO/2m,  A₂ = C/4m² − βO³/6m³ + O(m⁻⁴),  A₃ = β[C,E]/8m³ + O(m⁻⁴).

Since O_k = β[O_(k−1),E]/2m at leading order, O_k is of order m⁻ᵏ, and the scheme does not end after k steps unless the k-fold commutator of O with E vanishes. A finite product therefore need not satisfy (1). Let U_k be the Eriksen operator of H_k. The product U_kY_k decouples H, so U_kY_k = W_kU with W_k even, and Y_kU† = U_k†W_k. To first order in O_k and leading order in 1/m, U_k = 1 + βO_k/2m, because [βO_k/2m, βm] = −O_k removes O_k with an odd generator while the commutator with the rest of the even part is smaller by a factor 1/m, so Y_kU† keeps an odd part −βO_k/2m of order m^(−(k+1)). The statement Y = WU thus holds for the stepwise scheme order by order in 1/m, where the even series sign H_FW squares to 1 and starts at β and so equals β, or for the limit of the iteration when it converges with βH_FW > 0.

To find W = e^w, compare ln Y computed in two ways with

ln(e^P e^Q) = P + Q + ½[P,Q] + (1/12)[P,[P,Q]] − (1/12)[Q,[P,Q]] + ….

In ln(···e^(A₃)e^(A₂)e^(A₁)) a term is even if it contains an even number of generators. A_k starts at m⁻ᵏ, so the two-factor terms through m⁻⁴ are ½[A₂,A₁] and ½[A₃,A₁], the later step standing on the left; a four-factor commutator needs at least A₁³A₂, of order m⁻⁵. The odd part is A₁ + A₂ + A₃ through m⁻³, the first triple commutator A₁A₁A₂ being m⁻⁴. In ln(e^w e^A), with U = e^A and A of order m⁻¹, the even part is w plus terms of order w/m², and the odd part is A plus terms of order w/m. Hence w starts at m⁻³, and

w = ½[A₂,A₁] + ½[A₃,A₁] + O(m⁻⁵),
ln U = βO/2m + C/4m² + β([C,E]/8 − O³/6)/m³ + O(m⁻⁴).

The O³ piece of A₂ gives −[O³,O] = 0 by (5). The C piece gives

½[C/4m², βO/2m] = (CβO − βOC)/16m³ = −β(CO + OC)/16m³,

and CO + OC = (OE − EO)O + O(OE − EO) = O²E − EO² = [O²,E]. By (5), ½[A₃,A₁] = −[[C,E],O]/32m⁴. Altogether

ln W = −β[O²,E]/16m³ + [O,[[O,E],E]]/32m⁴ + O(m⁻⁵).  (6)

The Hamiltonians are related by H_FW = W H_E W†, with H_E = UHU†, so their spectra coincide. At leading order H_E = H_FW − [w, H_FW], where [w, βm] = 0 because w is even, which leaves −[w,E] = β[[O²,E],E]/16m³. Expanding, [OC + CO, E] = O[C,E] + CC + CC + [C,E]O = 2C² + {O,[C,E]}. The 2C² term cancels −βC²/8m³, and

H_E = β(m + O²/2m − O⁴/8m³) + E − [O,C]/8m² + β{O,[C,E]}/16m³ + O(m⁻⁴).

The two agree through m⁻², which covers the term −[O,C]/8m², and part at m⁻³. Each coefficient of ln U, of (6), of H_FW and of H_E displayed here is tested in the numerical check against matrix power series built directly from (4) and from the iteration.

If [O,E] = 0, (6) vanishes, and the iteration can be solved. E commutes with every generator and is untouched, and O² commutes with β, O and E. On an eigenspace with O² = p² > 0 put n = O/p, so n² = 1, nβ = −βn, (βn)² = −1, and βm + O = ε(β cos φ + n sin φ) with tan φ = p/m. A step has A = βnγ/2 with γ = (ε/m) sin φ, so e^(−2A) = cos γ − βn sin γ, and with nβn = −β

(β cos φ + n sin φ)(cos γ − βn sin γ) = β cos(φ − γ) + n sin(φ − γ).

The iteration is the map φ → φ − (ε/m) sin φ. All generators are multiples of βn and commute, so if φ tends to zero their sum is βnφ₀/2, with φ₀ = arctan(p/m) < π/2. This generator is odd and Y + Y† = 2cos(φ₀/2) > 0, so Y = U and W = 1. A random case with ‖O‖ = 0.5 gave ‖W − 1‖ = 1.1×10⁻¹² for E = 0 and 2.274×10⁻³ for ‖E‖ = 0.3 (‖·‖ is the largest singular value).

The same map fixes the range of convergence. For ε < 2m and 0 < φ < π one has 0 < (ε/m) sin φ < 2φ, so |φ| decreases at each step and its limit must be zero, with asymptotic ratio |1 − ε/m|. For ε > 2m the slope 1 − ε/m is below −1 and φ = 0 repels. The boundary is p = √3 m = 1.7321 mc. At p = 1.6 mc, ε = 1.8868 mc², the observed ratio is 0.8868 and 216 steps are needed. At p = 1.9 mc, ε = 2.1471 mc², the odd part is still 1.2958 mc² after 599 steps. This fits a cycle φ → −φ, which requires ε sin φ = 2mφ: then φ = 1.2958/2 = 0.648, and sin 0.648 = 0.6036 agrees with 1.2958/2.1471 = 0.6035. With a potential, near the limit the new odd part is O_k + [A_(k+1), H_even]. Between an upper level E₊ and a lower level E₋ the generator has the element O_k/2m, so the odd element is multiplied by

1 − (E₊ − E₋)/2m,

and the limit is stable if E₊ − E₋ < 4m for every pair. A basis that reaches higher levels makes the iteration unstable, whereas (4) carries no such restriction.

For the Dirac equation in a static potential the natural small parameter is 1/c. With m → mc², O = cα·p and O² = c²p², the generators scale as c⁻¹, c⁻³, c⁻⁵; the first term of (6) is c²/c⁶ and the second c²/c⁸. Thus

w = −β[p²,V]/16m³c⁴ + O(c⁻⁶).

In this counting βO²/2mc² = βp²/2m is as large as V, so on the upper block H_FW − H_E = [w, T + V] at order c⁻⁴, with T = p²/2m; part of this lies at m⁻⁴ in the mass counting. Its expectation value in an eigenstate of T + V is zero, since T + V acting to the left and to the right gives the same eigenvalue, as equal spectra require. Wave functions do change, φ_FW = Wφ_E. For a function f(r) used without transformation, W†fW = f + [f,w] + …, and with p² = −∇²,

[p²,V] = −(∇²V) − 2∇V·∇,  [f,[p²,V]] = −2∇V·[f,∇] = 2∇V·∇f,

because [f,∇] = −(∇f). With β = 1 on the upper block,

⟨f⟩_FW − ⟨f⟩_E = −⟨∇V·∇f⟩/8m³c⁴ + O(c⁻⁶),  (7)

where the average may be taken in the Schrödinger state. Neither number is the Dirac expectation value, which is ⟨φ_E|UfU†|φ_E⟩ = ⟨φ_FW|YfY†|φ_FW⟩ and is independent of W.

The example takes V(x) = −V₀exp(−x²/2a²) and zero transverse momentum. H then contains only β and α_x, both commute with the spin component Σ_x, and each spin sector has two components with β = σ_z, α_x = σ_x. The parameters are round model values: V₀ = 0.2 mc² and a = 8ℓ, with ℓ = ħ/mc = 0.38616 pm, in a periodic box of 100ℓ with the 45 plane waves of |p| ≤ 1.4 mc. The reference is the one-particle Dirac Hamiltonian in this basis, without radiative or pair effects. Here m + βE ≥ 0.8 mc², so (4) exists; the smallest eigenvalue of D is 3.1722, above the bound 2. The largest multiplier in modulus, (E₊ − E₋)/2m − 1 for the extreme levels, is 0.7353, and ln(10⁻¹¹)/ln(0.7353) ≈ 82 is a rough estimate of the steps needed to bring an odd part of order mc² to 10⁻¹¹ mc²; the count was 82. The converged YU† is even within 10⁻⁹, ‖W − 1‖ = 9.7×10⁻⁴, and the upper blocks differ by ‖H_FW − H_E‖ = 1.7×10⁻⁴ mc² while sharing the ground level −0.173450 mc² (−88.633 keV) relative to mc².

For f = x², (7) becomes −⟨xV′⟩/4 in units m = c = 1. A finite-difference Schrödinger ground state gives ⟨xV′⟩ = 0.025001 mc². This matches 2⟨T⟩ = 2 × 0.012501 mc², as it should, because i[T + V, xp] = 2T − xV′ has zero expectation value in a bound eigenstate. So

leading order: −0.025001/4 = −0.006250 ℓ²,
full result: −0.005583 ℓ² = −8.325×10⁻⁴ pm².

Lowering the cutoff to 1.2 mc leaves −0.005583 unchanged. The full value is 0.8932 of the leading one, 11% smaller in size. To see whether this is the c⁻⁶ remainder, V, the basis and the units are held fixed and c is raised to 6 and 12 times its value. Then c⁴ times the difference is −0.006229 and −0.006245, and removing a correction proportional to c⁻² gives (4 × (−0.006245) + 0.006229)/3 = −0.006250, which is tested against (7) to one part in 10³. The sign follows from (7): in a well xV′ > 0, so the FW density is the narrower.

As an operator the leading term does much worse at the true c: its norm is 1.71×10⁻³ against ‖W − 1‖ = 9.7×10⁻⁴, and the Frobenius norm of ln W minus the leading term is 0.416 of that of the leading term. This relative residual falls to 0.0443 at c = 6 and 0.0115 at c = 12, a ratio of 3.9, tested to be near the 4 expected of a c⁻² correction. That the 42% comes from basis states with p near mc, which the norm includes and the ground state hardly samples, is a conjecture. The overlap of the two ground states differs from 1 by just 1.95×10⁻⁸, because w here is real and antisymmetric, ⟨w⟩ = 0, and the overlap changes at second order in w while ⟨x²⟩ changes at first order.

The third number of the opening comes from transforming x itself. At leading order A = βO/2mc² = σ_zσ_x p/2mc = iσ_y p/2mc, and [p,x] = −i gives [A,x] = σ_y/2mc and [A,[A,x]] = 0. So UxU† = x + σ_y/2mc + O(c⁻³), the c⁻³ term being odd, and its square is x² + xσ_y/mc + 1/4m²c². The middle term is odd and has no upper block, so ⟨x²⟩_Dirac − ⟨x²⟩_E = 1/4m²c² + O(c⁻⁴). The computed c² times the shift is 0.24469, 0.24983 and 0.24996 ℓ² at c = 1, 6, 12, and (4 × 0.24996 − 0.24983)/3 = 0.25000. In this model the FW–Eriksen difference is 0.005583/0.24469, or 2.3%, of the error made by using x² untransformed: the neglect of the operator transformation enters at c⁻², the choice of W at c⁻⁴.

Output of the numerical check

The program is published apart. Its output:

```
random |E|=0.7,|O|=3 (m=1): min|eig H| = 1.2837, min eig D = 2.5459
one lower level pushed above zero: |min eig D| = 9.8e-15
stepwise, |O|=0.5, E random: steps = 23, |W-1| = 2.274e-03
stepwise, |O|=0.5, E = 0: steps = 12, |W-1| = 1.124e-12
free p=1.6 mc: eps=1.8868 mc^2, steps=216, ratio=0.8868
free p=1.9 mc: eps=2.1471 mc^2, odd part after 599 steps=1.2958 mc^2
free convergence limit sqrt(3) = 1.7321 mc
units: mc^2 = 510.999 keV, l = hbar/mc = 0.38616 pm
model: V0 = 0.2 mc^2, a = 8.0 l, box = 100.0 l, pmax = 1.4 mc, plane waves = 45
FW steps to odd norm 1e-11 mc^2 = 82, worst multiplier = 0.7353
min eig D = 3.1722
|W-1| = 9.720e-04, leading |w| = 1.710e-03
|H_FW-H_E| upper block = 1.697e-04 mc^2, spectral mismatch = 7e-15 mc^2
Dirac ground E-mc^2 = -0.173450 mc^2 = -88.633 keV
Schroedinger ground E = -0.173521 mc^2, <T> = 0.012501 mc^2
Schroedinger <x V'> = 0.025001 mc^2, <x^2> = 10.02295 l^2
1 - <phi_E|phi_FW> = 1.950e-08
<x^2> Dirac = 10.09815, Eriksen = 9.85347, FW = 9.84788 l^2
FW - Eriksen = -0.005583 l^2 = -8.325e-04 pm^2
same with pmax = 1.2 mc: -0.005583 l^2
leading formula -<xV'>/4 = -0.006250 l^2, ratio full/leading = 0.8932
c^4(FW-E): c=6 -0.006229, c=12 -0.006245, extrap -0.006250 l^2
c^2(Dirac-E): c=1 0.24469, c=6 0.24983, c=12 0.24996, extrap 0.25000 l^2
relative residual of ln W: c=1 0.416, c=6 0.0443, c=12 0.0115
success
```
